**Contrast of two-beam images for circular, unpolarized and linear light**

The program tests the electric-intensity contrast $C=\cos^2\theta+S\sin^2\theta$ of two equal, coherent beams at angles $\pm\theta$ in a resist, where $S$ is the TE power minus the TM power, divided by their sum. It builds the fields from three-dimensional lens rotations, averages the squared real field over time, and represents unpolarized light by an average over the Poincaré sphere. It asserts that circular and unpolarized images agree at every sampled point for six angles from 5 to 75 degrees, and that random pure states obey the general law. Further assertions cover the energy flux, reversed handedness, unequal beams, a retarder, a displaced source point, entry into the resist, substrate reflection and diffusion blur. For a wavelength of 193.4 nm, a resist index of 1.70 and a period of 90 nm, the output gives a contrast of 0.6005 for both circular and unpolarized light, 1 for TE and 0.201 for TM. A retardance of 5 nm common to both beams, with its axis at 45 degrees to the TE and TM directions, moves the circular value to 0.665 or 0.536, depending on handedness, and leaves the unpolarized value unchanged. A single source point displaced by 0.20 in numerical aperture favours circular light slightly, 0.6005 against 0.5970, and adding an equally bright mirror point of the same handedness removes the difference.

## Program and output

```python
# RESULT UNDER TEST
# Two equal coherent beams at +theta and -theta in a resist, made from one
# illumination state by an ideal lens, give electric-intensity contrast
#     C = cos(theta)^2 + S*sin(theta)^2,  S = (P_TE - P_TM)/(P_TE + P_TM).
# Circular and unpolarized light both have S = 0, hence C = cos(theta)^2.
# SYMBOLS: z is the surface normal, xz the plane of the beams, y the TE axis.
# A state is (TM amplitude, TE amplitude) before the lens bends the rays.
# Contrast is defined by I = I0*(1 + C*cos(phi)), phi = fringe phase.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

N = 360
PHI = 2 * np.pi * np.arange(N) / N
TIMES = 2 * np.pi * np.arange(8) / 8
CIRC = np.array([1, 1j]) / np.sqrt(2)
CIRC_OTHER = CIRC.conj()
DIAGONAL = np.array([1, 1]) / np.sqrt(2)
TE = np.array([0, 1])
TM = np.array([1, 0])
ID2 = np.eye(2)


def lens_rotation(ray):
    """Smallest rotation that carries the z axis to the unit vector ray."""
    vx, vy = -ray[1], ray[0]
    cross = np.array([[0, 0, vy], [0, 0, -vx], [-vy, vx, 0]])
    return np.eye(3) + cross + cross @ cross / (1 + ray[2])


def fields(state, rays, filters=(ID2, ID2), weights=(1, 1), up=0):
    """Electric and magnetic fields over one fringe; up = reflected amplitude."""
    electric = np.zeros((3, N), complex)
    magnetic = np.zeros((3, N), complex)
    for ray, jones, weight in zip(rays, filters, weights):
        tm, te = jones @ state
        vector = weight * (lens_rotation(ray) @ np.array([tm, te, 0]))
        wave = np.exp(0.5j * PHI * np.sign(ray[0]))
        magnetic += np.cross(ray, vector)[:, None] * wave
        # mirror reflection: tangential parts keep sign, normal part flips
        vector = vector + up * np.array([1, 1, -1]) * vector
        electric += vector[:, None] * wave
    return electric, magnetic


def image(state, rays, **options):
    """Twice the time average of the squared real electric field."""
    electric = fields(state, rays, **options)[0]
    real = np.real(electric[None] * np.exp(-1j * TIMES)[:, None, None])
    return 2 * np.mean(np.sum(real**2, axis=1), axis=0)


def unpolarized_image(rays, **options):
    """Average of images over all pure states on the Poincare sphere."""
    total = np.zeros(N)
    nodes, node_weights = np.polynomial.legendre.leggauss(4)
    for u, w in zip(nodes, node_weights):
        a = np.arccos(u) / 2
        for b in TIMES:
            state = np.array([np.cos(a), np.sin(a) * np.exp(1j * b)])
            total += w / 16 * image(state, rays, **options)
    return total


def fringe(intensity):
    """Complex contrast: modulus = contrast, argument = fringe phase."""
    return 2 * np.mean(intensity * np.exp(-1j * PHI)) / np.mean(intensity)


def michelson(intensity):
    return np.ptp(intensity) / (intensity.max() + intensity.min())


def pair(angle):
    s, c = np.sin(angle), np.cos(angle)
    return np.array([s, 0, c]), np.array([-s, 0, c])


# Contrast law at many angles and for random pure states
rng = np.random.default_rng(7)
for degrees in (5, 20, 39, 45, 60, 75):
    angle = np.radians(degrees)
    rays = pair(angle)
    circular, natural = image(CIRC, rays), unpolarized_image(rays)
    assert np.allclose(circular, natural, atol=1e-12)
    for picture in (circular, natural, image(DIAGONAL, rays)):
        assert abs(michelson(picture) - np.cos(angle)**2) < 1e-12
    assert abs(fringe(image(TE, rays)) - 1) < 1e-12
    assert abs(fringe(image(TM, rays)) - np.cos(2 * angle)) < 1e-12
    for _ in range(5):
        state = rng.normal(size=2) + 1j * rng.normal(size=2)
        power = abs(state)**2
        S = (power[1] - power[0]) / power.sum()
        law = np.cos(angle)**2 + S * np.sin(angle)**2
        assert abs(fringe(image(state, rays)) - law) < 1e-12

# Worked example: rough typical values for water-immersion ArF lithography
wavelength, pitch = 193.4, 90.0
n_water, n_resist = 1.44, 1.70
photon_eV = const.h * const.c / (wavelength * 1e-9 * const.e)
hartree_J = const.physical_constants["Hartree energy"][0]
bohr_m = const.physical_constants["Bohr radius"][0]
omega_au = photon_eV * const.e / hartree_J
k_au = n_resist * omega_au * const.alpha
sin_theta = np.pi / (k_au * pitch * 1e-9 / bohr_m)
assert abs(sin_theta - wavelength / (2 * n_resist * pitch)) < 1e-7
theta = np.arcsin(sin_theta)
cos_theta = np.cos(theta)
s2, c2 = sin_theta**2, cos_theta**2
rays = pair(theta)
circular, natural = image(CIRC, rays), unpolarized_image(rays)
C_circ, C_nat = michelson(circular), michelson(natural)
C_te, C_tm = fringe(image(TE, rays)).real, fringe(image(TM, rays)).real
NA_used = n_resist * sin_theta


def log_slope(intensity):
    """Line width times |d ln I/dx| at the edge, line width = half period."""
    q = N // 4
    return abs(np.log(intensity[q + 1] / intensity[q - 1])) * N / 4


nils_nat, nils_te = log_slope(natural), log_slope(image(TE, rays))
assert abs(nils_nat - np.pi * C_nat) < 2e-3
assert abs(nils_te - np.pi) < 2e-3

# Normal energy flux has full contrast although |E|^2 has not
electric, magnetic = fields(CIRC, rays)
flux = np.real(np.cross(electric.T, magnetic.conj().T)[:, 2])
C_flux = michelson(flux)
assert abs(C_flux - 1) < 1e-12

# One beam with reversed handedness
flip = (ID2, np.diag([-1, 1]))
C_flip = michelson(image(CIRC, rays, filters=flip))
assert abs(C_flip - s2) < 1e-12
assert np.allclose(image(CIRC, rays, filters=flip),
                   unpolarized_image(rays, filters=flip), atol=1e-12)

# Unequal beam amplitudes
ratio = 0.8
C_ratio = michelson(image(CIRC, rays, weights=(1, ratio)))
assert abs(C_ratio - c2 * 2 * ratio / (1 + ratio**2)) < 1e-12

# Retarder at 45 degrees in the illumination, common to both beams
retardance_nm = 5.0
delta = 2 * np.pi * retardance_nm / wavelength
retarder = (np.cos(delta / 2) * ID2
            + 1j * np.sin(delta / 2) * np.array([[0, 1], [1, 0]]))
common = (retarder, retarder)
C_ret_a = fringe(image(CIRC, rays, filters=common)).real
C_ret_b = fringe(image(CIRC_OTHER, rays, filters=common)).real
C_ret_nat = fringe(unpolarized_image(rays, filters=common)).real
assert abs(C_ret_a - (c2 + s2 * np.sin(delta))) < 1e-12
assert abs(C_ret_b - (c2 - s2 * np.sin(delta))) < 1e-12
assert abs(C_ret_nat - c2) < 1e-12

# Source point displaced along y: pupil points are no longer opposite
NA_offset = 0.20
t = NA_offset / n_resist
cz = np.sqrt(1 - s2 - t**2)
off = (np.array([sin_theta, t, cz]), np.array([-sin_theta, t, cz]))
mirror = (np.array([sin_theta, -t, cz]), np.array([-sin_theta, -t, cz]))
dot = off[0] @ off[1]
triple = abs(np.cross(off[0], off[1])[2])
Omega = 2 * np.arctan2(triple, 1 + 2 * cz + dot)
f_a, f_b = fringe(image(CIRC, off)), fringe(image(CIRC_OTHER, off))
f_nat = fringe(unpolarized_image(off))
f_sum = fringe(image(CIRC, off) + image(CIRC, mirror))
overlap = (1 + dot) / 2
assert abs(abs(f_a) - overlap) < 1e-12
assert abs(abs(np.angle(f_a)) - Omega) < 1e-12
assert abs(f_b - f_a.conj()) < 1e-12
assert abs(f_nat - overlap * np.cos(Omega)) < 1e-12
assert abs(f_sum - f_nat) < 1e-12
shift_nm = Omega * pitch / (2 * np.pi)

# Water-to-resist transmission from continuity of the tangential fields
sin_w = NA_used / n_water
cos_w = np.sqrt(1 - sin_w**2)
t_te = np.linalg.solve([[-1, 1], [n_water * cos_w, n_resist * cos_theta]],
                       [1, n_water * cos_w])[1]
t_tm = np.linalg.solve([[cos_w, cos_theta], [-n_water, n_resist]],
                       [cos_w, n_water])[1]
for t_amp, below in ((t_te, n_water * cos_w + n_resist * cos_theta),
                     (t_tm, n_resist * cos_w + n_water * cos_theta)):
    assert abs(t_amp - 2 * n_water * cos_w / below) < 1e-12
entry = (np.diag([t_tm, t_te]),) * 2
C_entry = michelson(image(CIRC, rays, filters=entry))
S_entry = (t_te**2 - t_tm**2) / (t_te**2 + t_tm**2)
assert abs(C_entry - (c2 + S_entry * s2)) < 1e-12
assert abs(C_entry - michelson(unpolarized_image(rays, filters=entry))) < 1e-12

# Substrate reflection: same tangential amplitude assumed for TE and TM
reflectance = 0.01
r = np.sqrt(reflectance)
depth_contrast, depth_sum = [], np.zeros(N)
for psi in 2 * np.pi * np.arange(24) / 24:
    up = r * np.exp(1j * psi)
    picture = image(CIRC, rays, up=up)
    assert np.allclose(picture, unpolarized_image(rays, up=up), atol=1e-12)
    A = 1 + r**2 + 2 * r * np.cos(psi)
    B = 1 + r**2 - 2 * r * np.cos(psi)
    law = (A * (1 + c2) - B * s2) / (A * (1 + c2) + B * s2)
    assert abs(fringe(picture) - law) < 1e-12
    depth_contrast.append(fringe(picture).real)
    depth_sum += picture
C_depth_mean = fringe(depth_sum).real
assert abs(C_depth_mean - c2) < 1e-12
standing_period = wavelength / (2 * n_resist * cos_theta)

# Absorbing resist: complex direction cosines, equal TE and TM power kept
kappa, thickness = 0.03, 100.0
n_complex = n_resist + 1j * kappa
sx = NA_used / n_complex
sz = np.sqrt(1 - sx**2)
tm_abs = (abs(sz)**2 - abs(sx)**2) / (abs(sz)**2 + abs(sx)**2)
C_abs = (1 + tm_abs) / 2
loss = 1 - np.exp(-4 * np.pi * (n_complex * sz).imag * thickness / wavelength)
assert abs(C_abs - c2) < 1e-2

# Gaussian acid-diffusion blur
blur = 5.0
blur_factor = quad(lambda u: np.exp(-u**2 / (2 * blur**2))
                   * np.cos(2 * np.pi * u / pitch)
                   / (blur * np.sqrt(2 * np.pi)), -12 * blur, 12 * blur)[0]
assert abs(blur_factor - np.exp(-2 * (np.pi * blur / pitch)**2)) < 1e-9

# Steepest beams of a lens with numerical aperture 1.35
NA_max = 1.35
theta_max = np.arcsin(NA_max / n_resist)
C_max = michelson(image(CIRC, pair(theta_max)))
C_tm_max = fringe(image(TM, pair(theta_max))).real

print(f"wavelength: {wavelength:.1f} nm")
print(f"photon energy: {photon_eV:.3f} eV")
print(f"index of water, resist: {n_water:.2f}, {n_resist:.2f}")
print(f"fringe period: {pitch:.1f} nm = {pitch * 10:.0f} angstrom")
print(f"numerical aperture used: {NA_used:.4f}")
print(f"sin(theta) in resist: {sin_theta:.4f}")
print(f"theta in resist: {np.degrees(theta):.2f} deg")
print(f"angle in water: {np.degrees(np.arcsin(sin_w)):.2f} deg")
print(f"cos^2(theta), sin^2(theta): {c2:.4f}, {s2:.4f}")
print(f"contrast, circular: {C_circ:.4f}")
print(f"contrast, unpolarized: {C_nat:.4f}")
print(f"contrast, TE: {C_te:.4f}")
print(f"contrast, TM: {C_tm:.4f}")
print(f"image max, min over mean, circular: "
      f"{circular.max() / circular.mean():.4f}, "
      f"{circular.min() / circular.mean():.4f}")
print(f"log-slope, circular or unpolarized: {nils_nat:.3f}")
print(f"log-slope, TE: {nils_te:.3f}")
print(f"energy-flux contrast, circular: {C_flux:.4f}")
print(f"contrast, one handedness reversed: {C_flip:.4f}")
print(f"amplitude ratio {ratio:.1f}: contrast {C_ratio:.4f}")
print(f"retardance: {retardance_nm:.1f} nm, phase {delta:.4f} rad")
print(f"  circular, two hands: {C_ret_a:.4f}, {C_ret_b:.4f}")
print(f"  unpolarized: {C_ret_nat:.4f}")
print(f"source offset in numerical aperture: {NA_offset:.2f}")
print(f"  solid angle Omega: {Omega:.4f} sr")
print(f"  circular, one source point: {abs(f_a):.4f}")
print(f"  unpolarized, one source point: {abs(f_nat):.4f}")
print(f"  circular, mirror pair of points: {abs(f_sum):.4f}")
print(f"  fringe shift for one hand: {shift_nm:.2f} nm")
print(f"entry amplitudes TE, TM: {t_te:.4f}, {t_tm:.4f}")
print(f"  contrast with entry loss: {C_entry:.4f}")
print(f"substrate reflectance: {100 * reflectance:.1f} %")
print(f"  contrast range over depth: {min(depth_contrast):.4f} to "
      f"{max(depth_contrast):.4f}")
print(f"  contrast of image averaged over a vertical period: {C_depth_mean:.4f}")
print(f"  vertical standing-wave period: {standing_period:.1f} nm")
print(f"resist extinction index: {kappa:.2f}")
print(f"  contrast with absorption: {C_abs:.4f}")
print(f"  power loss through {thickness:.0f} nm: {100 * loss:.1f} %")
print(f"acid blur (standard deviation): {blur:.1f} nm")
print(f"  blur factor: {blur_factor:.4f}")
print(f"  blurred contrast: {blur_factor * C_nat:.4f}")
print(f"numerical aperture {NA_max:.2f}: period "
      f"{wavelength / (2 * NA_max):.1f} nm")
print(f"  theta in resist: {np.degrees(theta_max):.2f} deg")
print(f"  contrast, circular: {C_max:.4f}")
print(f"  contrast, TM (signed): {C_tm_max:.4f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
wavelength: 193.4 nm
photon energy: 6.411 eV
index of water, resist: 1.44, 1.70
fringe period: 90.0 nm = 900 angstrom
numerical aperture used: 1.0744
sin(theta) in resist: 0.6320
theta in resist: 39.20 deg
angle in water: 48.26 deg
cos^2(theta), sin^2(theta): 0.6005, 0.3995
contrast, circular: 0.6005
contrast, unpolarized: 0.6005
contrast, TE: 1.0000
contrast, TM: 0.2011
image max, min over mean, circular: 1.6005, 0.3995
log-slope, circular or unpolarized: 1.887
log-slope, TE: 3.142
energy-flux contrast, circular: 1.0000
contrast, one handedness reversed: 0.3995
amplitude ratio 0.8: contrast 0.5859
retardance: 5.0 nm, phase 0.1624 rad
  circular, two hands: 0.6651, 0.5359
  unpolarized: 0.6005
source offset in numerical aperture: 0.20
  solid angle Omega: 0.1087 sr
  circular, one source point: 0.6005
  unpolarized, one source point: 0.5970
  circular, mirror pair of points: 0.5970
  fringe shift for one hand: 1.56 nm
entry amplitudes TE, TM: 0.8424, 0.8531
  contrast with entry loss: 0.5955
substrate reflectance: 1.0 %
  contrast range over depth: 0.4569 to 0.7137
  contrast of image averaged over a vertical period: 0.6005
  vertical standing-wave period: 73.4 nm
resist extinction index: 0.03
  contrast with absorption: 0.6008
  power loss through 100 nm: 22.2 %
acid blur (standard deviation): 5.0 nm
  blur factor: 0.9409
  blurred contrast: 0.5650
numerical aperture 1.35: period 71.6 nm
  theta in resist: 52.57 deg
  contrast, circular: 0.3694
  contrast, TM (signed): -0.2612
ALL CHECKS PASSED
```
